# Cycles to one percent unwanted coverage from randomly placed defects: a program that tests the result

```python
# Result under test: randomly placed defects of density N seed nuclei at cycle
# zero, with footprint radius g*n after n cycles. The expected coverage is
#   theta(n) = 1 - exp(-pi*N*g^2*n^2),
# so a target coverage theta_t is reached at
#   n_t = sqrt(-ln(1-theta_t)/(pi*N))/g.
# Lengths are in nm, densities in nm^-2, and time is counted in cycles.
# Extensions: new defects (constant rate J, born continuously in time, not
# at a fixed point of each cycle), incubation delay (uniform on 0..D),
# starting radius, hemisphere volume, and small pads of side L.
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import dawsn

rng = np.random.default_rng(20251)
per_cm2 = (constants.nano / constants.centi) ** 2   # 1 cm^-2 in nm^-2
density_cm2 = 1e10
density = density_cm2 * per_cm2
growth = 0.1
target = 0.01


def coverage(cycles):
    return 1 - np.exp(-np.pi * density * (growth * cycles) ** 2)


def cycles_to_target(defect_density):
    return np.sqrt(-np.log(1 - target) / (np.pi * defect_density)) / growth


def mean_thickness(radius):
    a = np.sqrt(np.pi * density)
    return radius - dawsn(a * radius) / a


def coverage_new_defects(cycles, rate):
    weight = density * cycles**2 + rate * cycles**3 / 3
    return 1 - np.exp(-np.pi * growth**2 * weight)


def coverage_delayed(cycles, spread):
    mean_square = (cycles - spread / 2) ** 2 + spread**2 / 12
    return 1 - np.exp(-np.pi * density * growth**2 * mean_square)


n_cross = cycles_to_target(density)
n_whole = 1
while coverage(n_whole) < target:
    n_whole += 1
assert n_whole == int(np.ceil(n_cross))
radius_end = growth * n_whole

# Simulation of random defects in a periodic square: the distance from a
# random point to the nearest defect fixes the cycle at which it is covered.
pad = 30.0
pads_per_side = 1054
box = pad * pads_per_side
defects = rng.random((rng.poisson(density * box**2), 2)) * box
probes = rng.random((1_500_000, 2)) * box
distance, _ = cKDTree(defects, boxsize=box).query(probes)

# One standard deviation of the sampled crossing is about 0.25 cycle.
n_simulated = np.quantile(distance, target) / growth
assert abs(n_simulated - n_cross) < 1.25

# Dense case, where adding disc areas without overlap would fail badly.
n_dense = 564
r_dense = growth * n_dense
dense_simulated = np.mean(distance <= r_dense)
dense_sum = np.pi * density * r_dense**2
assert abs(dense_simulated - coverage(n_dense)) < 0.007
assert dense_sum - dense_simulated > 0.3


def simulated_thickness(radius):
    return np.mean(np.sqrt(np.clip(radius**2 - distance**2, 0, None)))


# Sampling noise is larger at low coverage, hence the wider tolerance there.
h_dense_simulated = simulated_thickness(r_dense)
assert abs(h_dense_simulated / mean_thickness(r_dense) - 1) < 0.015
h_end = mean_thickness(radius_end)
assert abs(simulated_thickness(radius_end) / h_end - 1) < 0.06
h_dilute = 2 / 3 * np.pi * density * radius_end**3
assert abs(h_dilute / h_end - 1) < 0.01

# Fraction of square pads that contain at least one defect.
cell = np.minimum((defects // pad).astype(int), pads_per_side - 1)
occupied = len(np.unique(cell[:, 0] * pads_per_side + cell[:, 1]))
pad_hit_simulated = occupied / pads_per_side**2
pad_hit = 1 - np.exp(-density * pad**2)
assert abs(pad_hit_simulated - pad_hit) < 0.002


# Explicit discs with unequal radii in a smaller periodic square.
def simulated_discs(draw_radii, side=2000.0, repeats=30, points=2000):
    fractions = []
    for _ in range(repeats):
        radii = draw_radii(side**2)
        centres = rng.random((len(radii), 2)) * side
        sample = rng.random((points, 2)) * side
        dx = np.abs(sample[:, None, 0] - centres[None, :, 0])
        dy = np.abs(sample[:, None, 1] - centres[None, :, 1])
        dx = np.minimum(dx, side - dx)
        dy = np.minimum(dy, side - dy)
        covered = (dx**2 + dy**2 <= radii[None, :] ** 2).any(axis=1)
        fractions.append(covered.mean())
    return np.mean(fractions)


new_rate_cm2 = 1e8
new_rate = new_rate_cm2 * per_cm2
n_new_test = 300


def radii_new_defects(area):
    old = np.full(rng.poisson(density * area), growth * n_new_test)
    count = rng.poisson(new_rate * area * n_new_test)
    birth = rng.random(count) * n_new_test
    return np.concatenate([old, growth * (n_new_test - birth)])


new_simulated = simulated_discs(radii_new_defects)
new_formula = coverage_new_defects(n_new_test, new_rate)
assert abs(new_simulated - new_formula) < 0.015

n_delay_test = 600
delay_test = 600


def radii_delayed(area):
    delay = rng.random(rng.poisson(density * area)) * delay_test
    return growth * (n_delay_test - delay)


delay_simulated = simulated_discs(radii_delayed)
delay_formula = coverage_delayed(n_delay_test, delay_test)
assert abs(delay_simulated - delay_formula) < 0.02

# Film spreading inward from growth areas that surround a square pad.
edge_cover = 1 - (1 - 2 * radius_end / pad) ** 2
s = np.linspace(0, pad, 3001)
zero, full = np.zeros_like(s), np.full_like(s, pad)
outline = np.concatenate([np.c_[s, zero], np.c_[s, full],
                          np.c_[zero, s], np.c_[full, s]])
inside = rng.random((40000, 2)) * pad
edge_distance, _ = cKDTree(outline).query(inside)
edge_simulated = np.mean(edge_distance <= radius_end)
assert abs(edge_simulated - edge_cover) < 0.015
pad_one_percent = 2 * radius_end / (1 - np.sqrt(1 - target))

# Neglected effects for the numbers of the example.
start_radius = 0.5
n_start = n_cross - start_radius / growth
n_new = brentq(lambda n: coverage_new_defects(n, new_rate) - target, 1, 100)
delay_spread = 20
n_delay = brentq(lambda n: coverage_delayed(n, delay_spread) - target,
                 delay_spread, 200)
n_double = cycles_to_target(2 * density)
n_no_overlap = np.sqrt(target / (np.pi * density)) / growth
theta_end = coverage(n_whole)
select_cover = (1 - theta_end) / (1 + theta_end)
select_amount = (radius_end - h_end) / (radius_end + h_end)

print(f"defect density: {density_cm2:.1e} cm^-2 = {density:.1e} nm^-2")
print(f"radius growth: {growth:.2f} nm per cycle")
print(f"target coverage: {100 * target:.2f} %")
print(f"radius at target: {growth * n_cross:.3f} nm")
print(f"crossing, formula: {n_cross:.2f} cycles")
print(f"crossing, simulation: {n_simulated:.2f} cycles")
print(f"crossing, overlap ignored: {n_no_overlap:.2f} cycles")
print(f"last whole cycle below target: {n_whole - 1}")
print(f"first whole cycle at or above target: {n_whole}")
print(f"coverage after {n_whole - 1} cycles: "
      f"{100 * coverage(n_whole - 1):.4f} %")
print(f"coverage after {n_whole} cycles: {100 * theta_end:.4f} %")
print(f"radius and wanted film after {n_whole} cycles: {radius_end:.2f} nm")
print(f"mean unwanted thickness then: {h_end:.4f} nm")
print(f"same, dilute formula: {h_dilute:.4f} nm")
print(f"selectivity by coverage: {select_cover:.4f}")
print(f"selectivity by amount: {select_amount:.4f}")
print(f"dense test, cycles: {n_dense}")
print(f"dense test, sum of disc areas: {dense_sum:.4f}")
print(f"dense test, coverage formula: {coverage(n_dense):.4f}")
print(f"dense test, coverage simulation: {dense_simulated:.4f}")
print(f"dense test, thickness formula: {mean_thickness(r_dense):.2f} nm")
print(f"dense test, thickness simulation: {h_dense_simulated:.2f} nm")
print(f"new-defect test ({n_new_test} cycles), formula: {new_formula:.4f}")
print(f"new-defect test, simulation: {new_simulated:.4f}")
print(f"delay test ({n_delay_test} cycles, delays 0 to {delay_test}), "
      f"formula: {delay_formula:.4f}")
print(f"delay test, simulation: {delay_simulated:.4f}")
print(f"crossing with starting radius {start_radius} nm: "
      f"{n_start:.2f} cycles")
print(f"crossing with new defects at {new_rate_cm2:.1e} cm^-2 per cycle: "
      f"{n_new:.2f} cycles")
print(f"crossing with delays 0 to {delay_spread} cycles: "
      f"{n_delay:.2f} cycles")
print(f"crossing with doubled defect density: {n_double:.2f} cycles")
print(f"square pad side: {pad:.0f} nm")
print(f"pads with a defect, formula: {100 * pad_hit:.2f} %")
print(f"pads with a defect, simulation: {100 * pad_hit_simulated:.2f} %")
print(f"pad covered from its edges after {n_whole} cycles, formula: "
      f"{100 * edge_cover:.1f} %")
print(f"pad covered from its edges, simulation: "
      f"{100 * edge_simulated:.1f} %")
print(f"pad side for {100 * target:.0f} % edge coverage: "
      f"{pad_one_percent:.0f} nm")
print("finished without a failed check")
```

Printed output:

```
defect density: 1.0e+10 cm^-2 = 1.0e-04 nm^-2
radius growth: 0.10 nm per cycle
target coverage: 1.00 %
radius at target: 5.656 nm
crossing, formula: 56.56 cycles
crossing, simulation: 56.36 cycles
crossing, overlap ignored: 56.42 cycles
last whole cycle below target: 56
first whole cycle at or above target: 57
coverage after 56 cycles: 0.9804 %
coverage after 57 cycles: 1.0155 %
radius and wanted film after 57 cycles: 5.70 nm
mean unwanted thickness then: 0.0386 nm
same, dilute formula: 0.0388 nm
selectivity by coverage: 0.9799
selectivity by amount: 0.9865
dense test, cycles: 564
dense test, sum of disc areas: 0.9993
dense test, coverage formula: 0.6319
dense test, coverage simulation: 0.6326
dense test, thickness formula: 26.04 nm
dense test, thickness simulation: 26.10 nm
new-defect test (300 cycles), formula: 0.4319
new-defect test, simulation: 0.4290
delay test (600 cycles, delays 0 to 600), formula: 0.3141
delay test, simulation: 0.3160
crossing with starting radius 0.5 nm: 51.56 cycles
crossing with new defects at 1.0e+08 cm^-2 per cycle: 52.20 cycles
crossing with delays 0 to 20 cycles: 66.27 cycles
crossing with doubled defect density: 39.99 cycles
square pad side: 30 nm
pads with a defect, formula: 8.61 %
pads with a defect, simulation: 8.63 %
pad covered from its edges after 57 cycles, formula: 61.6 %
pad covered from its edges, simulation: 61.5 %
pad side for 1 % edge coverage: 2274 nm
finished without a failed check
```
